# Transport and quantum lifetimes for screened Coulomb scattering in doped GaAs

## Question

I am trying to understand impurity scattering in n-type GaAs with $10^{18}$ electrons per cm³ at 4.2 K. Each donor is a screened Coulomb centre with screening wave number $q_s$. From the golden rule in the Born approximation I get a total scattering rate, and when I put its inverse into $e\tau/m$ I find a mobility near 1650 cm²/Vs.

I am told that this is the wrong lifetime for a mobility, and that the right one is longer by the factor

$$\frac{\tau_{tr}}{\tau_q}=\frac{b^2}{2[(1+b)\ln(1+b)-b]},\qquad b=\frac{4k^2}{q_s^2}.$$

I have three difficulties. The scattering is elastic, so I don't see why there should be two lifetimes at all. I cannot get the logarithm. And I don't know which $k$ and $q_s$ to use for a doped semiconductor, or how far to trust the answer. Can someone go through it from the start?

## Answer

Your rate counts collisions. A mobility depends on how fast the collisions destroy the drift, and a collision that barely turns the electron destroys little of it. The formula you were given is correct under the assumptions below.

### The model and the matrix element

Take an isotropic parabolic band of mass $m$ and static centres of density $N$, at random, uncorrelated positions. One centre gives an electron the potential energy

$$V(r)=\mp\frac{e^2}{4\pi\varepsilon r}e^{-q_sr},$$

with the upper sign for a donor, which attracts, and the lower for a repulsive centre. Here $\varepsilon$ is the static permittivity of the crystal, including $\varepsilon_0$, and $q_s$ is a constant.

Let $\mathbf q=\mathbf k'-\mathbf k$. In the Fourier transform, the angular integral of $e^{-i\mathbf q\cdot\mathbf r}$ is $4\pi\sin(qr)/(qr)$, so

$$V(q)=\frac{4\pi}{q}\int_0^\infty rV(r)\sin(qr)\,dr=\mp\frac{e^2}{\varepsilon q}\int_0^\infty e^{-q_sr}\sin(qr)\,dr.$$

The last integral is the imaginary part of $\int_0^\infty e^{-(q_s-iq)r}dr=1/(q_s-iq)=(q_s+iq)/(q_s^2+q^2)$, which is $q/(q_s^2+q^2)$. Hence

$$V(q)=\mp\frac{e^2}{\varepsilon(q^2+q_s^2)}.$$

### The rate you calculated

In a volume $\Omega$ the matrix element is $V(q)/\Omega$ times $\sum_j e^{-i\mathbf q\cdot\mathbf R_j}$, summed over the centres. For random positions the cross terms average to zero when $\mathbf q\neq0$, and the squared sum becomes $N\Omega$: the rates of the centres add. Summing over final states of the same spin gives

$$\frac1{\tau_q}=N\frac{2\pi}{\hbar}\int\frac{d^3k'}{(2\pi)^3}|V(q)|^2\,\delta(E_{k'}-E_k).$$

Since $E=\hbar^2k^2/2m$, the radial integral $\int k'^2dk'\,\delta(E_{k'}-E_k)$ is $mk/\hbar^2$. The azimuth gives $2\pi$, and therefore

$$\frac1{\tau_q}=C\int_{-1}^{1}|V(q)|^2\,d\cos\theta,\qquad C=N\frac{2\pi}{\hbar}\,\frac{mk}{4\pi^2\hbar^2}.$$

The angle $\theta$ lies between $\mathbf k$ and $\mathbf k'$. This $\tau_q$ is the quantum lifetime: the mean time an electron stays in a plane-wave state.

### Why the current has another lifetime

Let a weak uniform force $F$ act on the electrons, and let $\alpha$ be the angle between $\mathbf k$ and the force. To first order in $F$ the distribution is $f=f_0(E)+A(E)\cos\alpha$. Elastic collisions change it at the rate

$$\left(\frac{\partial f}{\partial t}\right)_c=\sum_{\mathbf k'}W(\theta)\,[f(\mathbf k')-f(\mathbf k)].$$

The Pauli factors have cancelled, because $f'(1-f)-f(1-f')=f'-f$ when the forward and reverse rates are equal. Energy is conserved, so $f_0$ and $A$ have the same values in both terms. $f_0$ drops out, leaving $A(\cos\alpha'-\cos\alpha)$.

Now use $\mathbf k$ as the polar axis:

$$\cos\alpha'=\cos\alpha\cos\theta+\sin\alpha\sin\theta\cos\phi.$$

$W$ does not depend on $\phi$, so the second term integrates to zero. What remains is

$$\left(\frac{\partial f}{\partial t}\right)_c=-\frac{A\cos\alpha}{\tau_{tr}},\qquad \frac1{\tau_{tr}}=C\int_{-1}^{1}|V(q)|^2(1-\cos\theta)\,d\cos\theta.$$

Elasticity fixes the length of $\mathbf k$ but not its direction, and the current depends on direction. That is why two lifetimes survive.

In the steady state the force term $Fv\cos\alpha\,\partial f_0/\partial E$ balances the collision term, so $A=-\tau_{tr}Fv\,\partial f_0/\partial E$. This is the first-order change produced by shifting the whole distribution by $F\tau_{tr}/\hbar$ along the force, if $\tau_{tr}$ is taken at the Fermi energy. The drift speed is then $F\tau_{tr}/m$ and the mobility is $\mu=e\tau_{tr}/m$.

### The two integrals

For $k'=k$,

$$q^2=k^2+k^2-2k^2\cos\theta=2k^2(1-\cos\theta).$$

With $b=4k^2/q_s^2$, define $u=b(1-\cos\theta)/2$. Then $q^2=q_s^2u$ and $q^2+q_s^2=q_s^2(1+u)$. Forward scattering is $u=0$, backscattering is $u=b$, and $d\cos\theta=-(2/b)\,du$. The minus sign is absorbed by ordering the limits from 0 to $b$.

Both rates share the factor $Ce^4/(\varepsilon^2q_s^4)$. The quantum rate has the integral

$$I_q=\frac2b\int_0^b\frac{du}{(1+u)^2}=\frac2b\left(1-\frac1{1+b}\right)=\frac2{1+b}.$$

In the transport rate the extra factor is $1-\cos\theta=2u/b$. Write $u=(1+u)-1$ in the numerator:

$$I_{tr}=\frac4{b^2}\int_0^b\left[\frac1{1+u}-\frac1{(1+u)^2}\right]du=\frac4{b^2}\left[\ln(1+b)-\frac b{1+b}\right].$$

That is your missing logarithm. Lifetimes are inverse rates, so the ratio is $I_q/I_{tr}$:

$$\frac{\tau_{tr}}{\tau_q}=\frac{2}{1+b}\,\frac{b^2}{4[\ln(1+b)-b/(1+b)]}=\frac{b^2}{2[(1+b)\ln(1+b)-b]}.$$

The density, charge and sign of the centres have cancelled at fixed $k$ and $q_s$.

### What the ratio measures

The inverse ratio is the mean of $1-\cos\theta$ over all collisions. For small $b$, expand the logarithm:

$$(1+b)\ln(1+b)-b=\frac{b^2}2-\frac{b^3}6+\frac{b^4}{12}-\dots$$

Dividing $b^2$ by twice this gives

$$\frac{\tau_{tr}}{\tau_q}=\frac1{1-b/3+b^2/6-\dots}=1+\frac b3-\frac{b^2}{18}+\dots$$

At $b\to0$ the wavelength is long compared with the screening length, the scattering is isotropic, and the lifetimes agree.

For large $b$ the bracket approaches $b(\ln b-1)$ and the ratio approaches $b/[2(\ln b-1)]$. Suppose $q_s\to0$ at fixed $k$. The quantum rate is proportional to $I_q/q_s^4\approx1/(2k^2q_s^2)$, while the transport rate is proportional to $I_{tr}/q_s^4\approx(\ln b-1)/(4k^4)$. The first diverges as a power and the second as a logarithm, because the extra collisions are nearly forward.

Between these limits the ratio rises steadily. Put $x=1-\cos\theta$, with weight $w=(1+bx/2)^{-2}$. Then $\partial\ln w/\partial b=-x/(1+bx/2)$, which decreases with $x$. Raising $b$ therefore moves weight towards small $x$, and the mean of $x$ falls.

The median deflection also follows. Half the collisions lie below $u_h$ if $u_h/(1+u_h)=b/[2(1+b)]$, which gives $u_h=b/(2+b)$. Since $\cos\theta_h=1-2u_h/b$,

$$\cos\theta_h=\frac b{2+b}.$$

### Which $k$ and $q_s$?

At 4.2 K your electrons are degenerate, so use the Fermi wave number. With one valley and two spins, $n=k_F^3/3\pi^2$, or $k_F=(3\pi^2n)^{1/3}$.

For the screening, use the Thomas-Fermi approximation. A slowly varying potential energy $V$ changes the local electron density by $\delta n=-V\,dn/dE_F$. Away from the donor, Poisson's equation for the energy of an electron is $\nabla^2V=-e^2\delta n/\varepsilon=q_s^2V$, with

$$q_s^2=\frac{e^2}{\varepsilon}\frac{dn}{dE_F}.$$

Here $dn/dk_F=k_F^2/\pi^2$ and $dE_F/dk_F=\hbar^2k_F/m$, so $dn/dE_F=mk_F/(\pi^2\hbar^2)$. With the effective Bohr radius $a=4\pi\varepsilon\hbar^2/(me^2)$,

$$q_s^2=\frac{4k_F}{\pi a},\qquad b=\frac{4k_F^2}{q_s^2}=\pi k_Fa.$$

Thus $b$ grows as $n^{1/3}$ in this model.

For the absolute rate, write $1/\tau_q=Nv\sigma_q$ with $v=\hbar k/m$. Inserting $I_q$ gives

$$\sigma_q=\frac{m^2e^4}{\pi\hbar^4\varepsilon^2q_s^4(1+b)}=\frac{16\pi}{a^2q_s^4(1+b)},$$

where the second form uses $me^2/(\varepsilon\hbar^2)=4\pi/a$.

### Your sample

I take rough typical GaAs parameters: mass $0.067$ electron masses and relative static permittivity 12.9. I assume one singly charged donor per electron, $N=n$. Then $a=10.19$ nm, $k_F=0.3094$ nm⁻¹ and $E_F=54.4$ meV. The screening constant is $q_s^2=0.03866$ nm⁻², a screening length of 5.09 nm.

Hence $b=4(0.3094)^2/0.03866\approx9.90$. The bracket $(1+b)\ln(1+b)-b$ is 16.14, and

$$\frac{\tau_{tr}}{\tau_q}=\frac{(9.902)^2}{2(16.14)}\approx3.04.$$

The mean of $1-\cos\theta$ is 0.33, and half the collisions turn the electron by less than 34°.

The cross-section is 29.7 nm² and the Fermi velocity is $5.345\times10^5$ m/s, so

$$\frac1{\tau_q}=(10^{24})(5.345\times10^5)(29.72\times10^{-18})\ \mathrm{s^{-1}}=1.59\times10^{13}\ \mathrm{s^{-1}}.$$

This gives $\tau_q=63$ fs and $\tau_{tr}=191$ fs. Your 1650 cm²/Vs is $e\tau_q/m$; the Born transport mobility is about 5020 cm²/Vs.

With $N=n$ and the same band parameters, $10^{17}$ cm⁻³ gives a ratio of 2.1 and $10^{19}$ cm⁻³ gives 4.7. The Born mobility nevertheless falls, from about 8250 to 3460 cm²/Vs. By the integrals above, $1/\tau_{tr}$ is proportional to $(N/k_F^3)[\ln(1+b)-b/(1+b)]$. With $N=n$ the first factor is constant: the extra centres offset the weaker scattering of faster electrons by each one. The bracket grows with $b$, and so the mobility falls. The lower density strains the Born approximation: $1/(k_Fa)$ is 0.68 there, and the partial-wave method described below gives, for donors, a ratio of 1.8 and a mobility of only about 5500 cm²/Vs. Linear screening is also strained there: the Friedel sum defined below is 1.14, and raising $q_s$ by 7% to restore neutrality gives a ratio of 1.7 and about 6000 cm²/Vs. At $10^{19}$ cm⁻³ the same method gives about 3210 cm²/Vs, so the mobility still falls with density, but less steeply than in Born. The upper density is a formal extrapolation: its parabolic Fermi energy is 253 meV, where the band is no longer close to parabolic.

### How far to trust it

**Beyond Born.** The Born approximation needs $1/(k_Fa)$ to be small, and here it is about 0.32. Partial waves treat the same potential without that expansion. With phase shifts $\delta_l$,

$$\sigma_q=\frac{4\pi}{k^2}\sum_l(2l+1)\sin^2\delta_l,$$

$$\sigma_{tr}=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}).$$

For donors the ratio becomes 2.82 and the mobility 4180 cm²/Vs, 17% below Born. For repulsive centres they are 3.21 and 6370 cm²/Vs. The split has a simple origin: the second-order amplitude keeps its sign when the charge is reversed, while the first-order amplitude changes sign. Their interference changes the rate in opposite directions. A coarser radial step with fewer waves moves the ratios by about $10^{-4}$. As a test of the Born result, I scaled the potential to 0.02 of its strength and averaged the cross-sections over both signs; the phase shifts then gave 3.037, in agreement with the formula.

The phase shifts also test the screening. The Friedel sum $(2/\pi)\sum_l(2l+1)\delta_l$ counts the electrons drawn to a donor and should be 1. It is 1.05 here, so linear screening attracts about 5% too much charge. Raising $q_s$ by 2.3% brings the sum to 1; the ratio is then 2.76 and the mobility about 4280 cm²/Vs.

**Screening at finite $q$.** Thomas-Fermi screening is the long-wavelength limit. In the static Lindhard treatment, $q_s^2$ is multiplied by

$$F(t)=\frac12+\frac{1-t^2}{4t}\ln\left|\frac{1+t}{1-t}\right|,\qquad t=\frac q{2k_F},$$

which falls from 1 in forward scattering to $1/2$ in backscattering. Weaker screening strengthens the large-angle collisions. Within Born, the ratio becomes 2.97 and the mobility 4740 cm²/Vs, 5.5% lower.

**Band shape.** Take $E(1+\gamma E)=\hbar^2k^2/2m$ with a rough $\gamma=0.6$ per eV. The Fermi-level mass rises to 0.071. A two-component s-p model also reduces the overlap of Bloch states at large angles. Together, with Thomas-Fermi screening, these changes leave the ratio at 3.03 and lower the Born mobility by 4%.

**Temperature.** At 4.2 K, $k_BT/E_F$ is 0.007 and smearing is negligible on this scale. At higher temperature, average each lifetime with the weight $E^{3/2}(-\partial f_0/\partial E)$, which is the weight that enters the current, and recompute the screening. For impurities alone, the ratio of averages is 3.2 at 77 K and 4.8 at 300 K. Weaker screening and the energetic electrons both favour larger $b$.

Impurities are not alone at 300 K. An unscreened estimate for polar optical phonons of 36 meV, with relative high-frequency permittivity 10.9, gives a scattering rate of 5.7 ps⁻¹ at the Fermi energy. The zero-temperature impurity transport rate is 5.2 ps⁻¹. The phonon figure counts collisions. Weighting each one by the fraction of forward momentum it removes lowers it to about 2.9 ps⁻¹, which is still more than half the zero-temperature impurity rate and close to the 3.4 ps⁻¹ implied by the impurity-only mobility at 300 K. The figure is rough: at this density the plasmon energy, about 43 meV, is close to the phonon energy, so the electrons screen and couple to the phonons. Solving the linearised Boltzmann equation with Born impurities and phonons together gives about 3700 cm²/Vs with unscreened phonons and about 4300 cm²/Vs with statically screened ones. The impurity-only 7620 cm²/Vs at 300 K should therefore not be used as the mobility of the material. At 77 K the phonon rate is only 0.09 ps⁻¹.

**Separate centres.** A sphere of one screening length contains 0.55 donors on average, so neighbouring screening clouds overlap. The level broadening $\hbar/2\tau_q$ is 5.2 meV, or 10% of $E_F$. The electron states are still fairly well defined, but single-centre scattering is under some strain. I have not calculated the multiple-centre correction.

### Comparison with real material

The doping and band parameters are in the usual range for n-type GaAs. Real samples at this doping have room-temperature mobilities of very roughly 3000 cm²/Vs, and the low-temperature model value of 5000 lies above that. The temperatures differ, so this compares sizes only.

One assumption that real layers can break is $N=n$. Acceptors remove electrons and add charged centres. Suppose the acceptor density is a quarter of the electron density, with $n$ held fixed. The donor density must then be $1.25n$, and the total density of centres is $N=1.5n$. In Born, both lifetimes fall by 1.5: the mobility drops from 5020 to about 3350 cm²/Vs, while the ratio stays at 3.04.

Correlated donor positions are different. They multiply $|V(q)|^2$ by a structure factor that depends on $q$, so it does not cancel. If it suppresses mainly small $q$, it lengthens $\tau_q$ more than $\tau_{tr}$ and lowers the ratio. Its size depends on how the crystal was grown and doped, and I have not estimated it.

For your sample at 4.2 K, I would quote a ratio of about 2.7, a little below the Born value, and an uncompensated mobility of roughly 3700 to 4000 cm²/Vs. The partial-wave, Lindhard and band-shape corrections each lower the Born value of 5020 cm²/Vs. Partial waves in the Lindhard-screened potential give a ratio of 2.75 and a mobility of about 3910 cm²/Vs. Adding the band shape approximately, by using the Fermi-level mass and multiplying the differential cross-section by the overlap factor, gives a ratio of about 2.72 and about 3700 cm²/Vs. Restoring neutrality of the screening, in the Thomas-Fermi case, raises the mobility by about 2% but lowers the ratio further, also by about 2%. The quoted values are estimates and not bounds. The numerical output below gives the three corrections separately.

## Numbers as computed

```
mass ratio 0.067, static permittivity 12.9
high-frequency permittivity 10.9
phonon energy 36.0 meV, nonparabolicity 0.6 /eV
electron and donor density 1.0e+18 cm^-3
effective Bohr radius 10.189 nm
Fermi wave number 0.3094 nm^-1
Fermi energy 54.42 meV
Fermi velocity 5.345e+05 m/s
qs^2 0.03866 nm^-2, qs 0.1966 nm^-1
screening length 5.086 nm
b 9.9024, ln(1+b) 2.3890
(1+b)ln(1+b)-b 16.1432
RATIO tau_tr/tau_q 3.0371
mean 1-cos(theta) 0.3293
median deflection 33.70 degrees
Born total cross-section 29.72 nm^2
tau_q 62.96 fs, tau_tr 191.20 fs
transport mobility 5019 cm2/Vs
quantum mobility e tau_q/m 1653 cm2/Vs
Other densities, Born, zero temperature:
 1e+17 cm^-3: b 4.596, ratio 2.095, mobility 8251 cm2/Vs, EF 11.7 meV
 1e+19 cm^-3: b 21.334, ratio 4.737, mobility 3455 cm2/Vs, EF 252.6 meV
Beyond Born, partial waves:
 attractive: ratio 2.8240, mobility 4181 cm2/Vs
  Friedel sum 1.0461, s-wave shift 0.4150 rad
 repulsive: ratio 3.2118, mobility 6368 cm2/Vs
  Friedel sum -0.9558, s-wave shift -0.3428 rad
 ratio shift, coarser step and fewer waves 9.2e-05
 weak-potential ratio 3.0371 at strength 0.02
Lindhard screening: ratio 2.9674, mobility 4743 cm2/Vs
Nonparabolic band: ratio 3.0285, mobility 4831 cm2/Vs
 Fermi-level mass ratio 0.0712, p part 0.0298
Thermal averages, impurities only; then phonon rate:
 4.2 K: kT/EF 0.0067, qs 0.1966 nm^-1
  <tau_tr>/<tau_q> 3.0375, mobility 5020 cm2/Vs
  phonon rate 8.328e-43 ps^-1
 77.0 K: kT/EF 0.1219, qs 0.1953 nm^-1
  <tau_tr>/<tau_q> 3.1770, mobility 5283 cm2/Vs
  phonon rate 9.451e-02 ps^-1
 300.0 K: kT/EF 0.4750, qs 0.1753 nm^-1
  <tau_tr>/<tau_q> 4.8462, mobility 7622 cm2/Vs
  phonon rate 5.670e+00 ps^-1
impurity rates: quantum 15.884 ps^-1, transport 5.230 ps^-1
broadening hbar/(2 tau_q) 5.228 meV, over EF 0.0961
kF times quantum mean free path 10.41
donors in one screening sphere 0.551
n^(1/3) times Bohr radius 1.019
```
